# Reduced tunnelling mass from a direct-gap slope and a field-calibration error: verification in Python

```python
# Result under test: direct-gap tunnelling in a uniform field F obeys
#   G = A F^2 exp(-B/F),  B = pi sqrt(m_r) Eg^1.5 / (2 e hbar),
# so the slope of ln(G/F^2) against 1/F gives the reduced mass m_r, and a
# common field-scale error F_read = (1+eps) F multiplies that mass by (1+eps)^2.
# Symbols: G pair generation rate (cm^-3 s^-1), F field (MV/cm), Eg gap (eV),
# masses in units of the free-electron mass, lengths in nm, k in 1/nm.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp

H2M = sc.hbar**2 / (sc.m_e * sc.e) * 1e18      # hbar^2/m0 in eV nm^2
HBAR = sc.hbar / sc.e                          # eV s
VNM = 0.1                                      # 1 MV/cm in V/nm
pi = np.pi

# rough germanium-like parameters
gap, m_c, m_v = 0.80, 0.036, 0.045
m_r = 1 / (1 / m_c + 1 / m_v)
drop = 1.2                                     # total potential drop, V
width = np.linspace(20, 40, 9)                 # intrinsic widths, nm
field = drop / width / VNM                     # MV/cm
hv = np.sqrt(gap * H2M / (4 * m_r))            # hbar*v, eV nm


def B_formula(m, eg):
    return pi / 2 * np.sqrt(m / H2M) * eg**1.5 / VNM


def A_formula(m, eg):                          # cm^-3 s^-1 (MV/cm)^-2
    return np.sqrt(m / (H2M * eg)) / (2 * pi**3 * HBAR) * 1e21 * VNM**2


def mass_from_B(B, eg):
    return 4 * H2M * (B * VNM)**2 / (pi**2 * eg**3)


# ---- band curvature from the four-band matrix
s0, sx, sy, sz = (np.eye(2), np.array([[0, 1], [1, 0]]),
                  np.array([[0, -1j], [1j, 0]]), np.diag([1, -1]))
alpha_x, alpha_y, beta = np.kron(sx, sx), np.kron(sx, sy), np.kron(sz, s0)


def vertical_gap(k):
    e = np.linalg.eigvalsh(hv * k * alpha_x + gap / 2 * beta)
    return e[-1] - e[0]


dk = 0.01
curvature = (vertical_gap(dk) - 2 * vertical_gap(0) + vertical_gap(-dk)) / dk**2
assert abs(curvature * m_r / H2M - 1) < 1e-3

# ---- tunnelling action 2*int(kappa dx) by quadrature
node, weight = np.polynomial.legendre.leggauss(400)
theta, w_theta = node * pi / 2, weight * pi / 2


def action(F, low, high, kappa):
    mid, half = (low + high) / 2, (high - low) / 2
    E = mid + half * np.sin(theta)
    return 2 * np.sum(w_theta * kappa(E) * half * np.cos(theta), axis=-1) / (F * VNM)


def action_two_band(F, k):
    edge = np.sqrt(gap**2 / 4 + (hv * np.atleast_1d(k))**2)[:, None]
    return action(F, -edge, edge,
                  lambda E: np.sqrt(np.maximum(edge**2 - E**2, 0)) / hv)


def action_closed(F, k):
    return (B_formula(m_r, gap) / F
            + pi * np.sqrt(gap * H2M / m_r) * k**2 / (2 * F * VNM))


for F, k in ((0.3, 0.0), (0.5, 0.15), (0.6, 0.3)):
    assert abs(action_two_band(F, k)[0] / action_closed(F, k) - 1) < 1e-6


# ---- exact passage by time-dependent propagation of the four-band matrix
def passage_probability(F, k, T=40.0):
    unit = np.sqrt(hv * F * VNM)
    fixed = (hv * k * alpha_y + gap / 2 * beta) / unit
    start = np.linalg.eigh(fixed - T * alpha_x)[1][:, 0].astype(complex)
    upper = np.linalg.eigh(fixed + T * alpha_x)[1][:, 2:]
    a, b = -1j * alpha_x, -1j * fixed
    sol = solve_ivp(lambda t, y: t * (a @ y) + b @ y, (-T, T), start,
                    method="DOP853", rtol=1e-10, atol=1e-12, t_eval=[T])
    return np.sum(abs(upper.conj().T @ sol.y[:, -1])**2)


P_exact = passage_probability(0.6, 0.0)
P_formula = np.exp(-action_closed(0.6, 0.0))
# the finite time span leaves an amplitude error of order 1e-5
assert abs(P_exact / P_formula - 1) < 0.02
assert abs(passage_probability(1.2, 0.2) / np.exp(-action_closed(1.2, 0.2)) - 1) < 0.01

# ---- first-order adiabatic theory: probability over the exact exponential,
# here near the large-exponent limit (pi*d2, about 6000); at the exponents of
# these diodes, 10 to 19, the ratio at k = 0 is larger, 1.23 to 1.19
d2 = 2000.0
x_c = np.linspace(-1, 1, 20001)
w_c = x_c - 1j * d2**(-1 / 3)
f_c = np.exp(1j * d2 * (w_c - np.sinh(2 * w_c) / 2)) / (2j * np.sinh(w_c))
first_order = abs(np.sum(f_c) * (x_c[1] - x_c[0]))**2
assert abs(first_order / (pi**2 / 9) - 1) < 0.01

# ---- generation rate by integration over transverse momentum
kn, kw = np.polynomial.legendre.leggauss(120)
kn, kw = (kn + 1) / 2, kw / 2                  # k from 0 to 1 per nm


def rate(F, window=False):
    P = np.exp(-action_two_band(F, kn))
    if window:                                 # energy range open at each k
        span = 2 * np.sqrt(gap**2 / 4 + (hv * kn)**2)
        P = P * np.maximum(drop - span, 0) / (drop - gap)
    return 2 * F * VNM / HBAR * np.sum(kw * 2 * pi * kn * P) / (2 * pi)**3 * 1e21


def rates(F_list, **kw_):
    return np.array([rate(F, **kw_) for F in F_list])


def line(F, G):
    x, y = 1 / F, np.log(G / F**2)
    dx = x - x.mean()
    slope = np.sum(dx * y) / np.sum(dx**2)
    return -slope, y.mean() - slope * x.mean()


def fitted_mass(F, G, eg=gap):
    return mass_from_B(line(F, G)[0], eg)


B_true, A_true = B_formula(m_r, gap), A_formula(m_r, gap)
G_clean = rates(field)
assert np.allclose(G_clean, A_true * field**2 * np.exp(-B_true / field), rtol=1e-5)
assert abs(fitted_mass(field, G_clean) / m_r - 1) < 1e-5

# ---- noisy synthetic data and their fit
scatter = 0.05
rng = np.random.default_rng(7)
G_data = G_clean * np.exp(scatter * rng.standard_normal(len(field)))
x, y = 1 / field, np.log(G_data / field**2)
dx = x - x.mean()
Sxx, Sxy = np.sum(dx**2), np.sum(dx * y)
B_fit, a_fit = line(field, G_data)
assert np.allclose(np.polyfit(x, y, 1), [-B_fit, a_fit], rtol=1e-9)
m_fit = mass_from_B(B_fit, gap)
sig_B = scatter / np.sqrt(Sxx)
sig_a = scatter * np.sqrt(1 / len(x) + x.mean()**2 / Sxx)
assert abs(B_fit - B_true) < 4 * sig_B

# ---- Monte Carlo for the statistical and the combined error
trials = 40000
noise = scatter * rng.standard_normal((trials, len(x)))
fits = np.polyfit(x, (np.log(G_clean / field**2) + noise).T, 1)
assert abs(fits[0].std() / sig_B - 1) < 0.03
assert abs(fits[1].std() / sig_a - 1) < 0.03
eps = 0.05
eps_random = eps * rng.standard_normal(trials)
m_random = mass_from_B(-fits[0], gap) / (1 + eps_random)**2
rel_total = 2 * np.sqrt((sig_B / B_true)**2 + eps**2)
# second-order terms in eps raise the spread by about 2 percent
assert abs(m_random.std() / m_r / rel_total - 1) < 0.05

# ---- common scale error: refit with misread fields
m_plus = fitted_mass(field * (1 + eps), G_data)
m_minus = fitted_mass(field * (1 - eps), G_data)
assert abs(m_plus / m_fit - (1 + eps)**2) < 1e-9
assert abs(m_minus / m_fit - (1 - eps)**2) < 1e-9
resid = y - (a_fit - B_fit * x)
Fp = field * (1 + eps)
Bp, ap = line(Fp, G_data)
resid_p = np.log(G_data / Fp**2) - (ap - Bp / Fp)
assert np.allclose(resid, resid_p, atol=1e-9)
Bc, ac = line(Fp, G_clean)
signature = ac - np.log(A_formula(mass_from_B(Bc, gap), gap))
assert abs(signature + 3 * np.log(1 + eps)) < 1e-4
assert abs(fitted_mass(field, 7 * G_data) / m_fit - 1) < 1e-9

# ---- omitted division by F^2
B_noF2 = -np.polyfit(x, np.log(G_clean), 1)[0]
assert B_true + 2 * field.min() < B_noF2 < B_true + 2 * field.max()

# ---- field offset
F_mid = 1 / x.mean()
offset = eps * F_mid
m_offset = fitted_mass(field + offset, G_clean)
u, du = 1 / (F_mid + offset), 1e-4
y_off = lambda q: np.log(rate(1 / q - offset) * q**2)
local = -(y_off(u + du) - y_off(u - du)) / (2 * du)
ratio = (F_mid + offset) / F_mid
assert abs(local / (B_true * ratio**2 + 2 * offset * ratio) - 1) < 1e-4

# ---- parabolic dispersion on both sides of the gap
par = lambda E: np.sqrt(2 / H2M * np.minimum(m_c * np.maximum(gap / 2 - E, 0),
                                           m_v * np.maximum(E + gap / 2, 0)))
B_par = action(1.0, -gap / 2, gap / 2, par)


def B_parabolic(m, eg):
    return 4 * np.sqrt(2) / 3 * np.sqrt(m / H2M) * eg**1.5 / VNM


assert abs(B_par / B_parabolic(m_r, gap) - 1) < 5e-4
m_par = m_fit * (B_true / B_parabolic(m_r, gap))**2

# ---- unequal masses added to the two-band dispersion
al, g2 = H2M / 4 * (1 / m_c - 1 / m_v), hv**2


def kappa_unequal(E):
    b, c = 2 * al * E + g2, np.maximum(gap**2 / 4 - E**2, 0)
    return np.sqrt(2 * c / (b + np.sqrt(b**2 + 4 * al**2 * c)))


B_uneq = action(1.0, -gap / 2, gap / 2, kappa_unequal)

# ---- device effects, each by a refit of noiseless data
eps_s = 16 * sc.epsilon_0 / sc.e * 1e-9        # permittivity/e, 1/(V nm)
N_contact, N_back = 5e19, 1e16                 # cm^-3
q_dep = eps_s / (N_contact * 1e-21)
F_dep = (-width + np.sqrt(width**2 + 4 * q_dep * drop)) / (2 * q_dep) / VNM
m_dep = fitted_mass(field, rates(F_dep))
tn, tw = np.polynomial.legendre.leggauss(5)
half_var = N_back * 1e-21 * width / (2 * eps_s) / VNM
G_back = np.array([np.sum(tw / 2 * rates(F + h * tn))
                   for F, h in zip(field, half_var)])
m_back = fitted_mass(field, G_back)
m_window = fitted_mass(field, rates(field, window=True))
n_i, lifetime = 2e13, 1e-7                     # rough, cm^-3 and s
G_thermal = n_i / (2 * lifetime) * drop / (drop - gap)
m_thermal = fitted_mass(field, G_clean + G_thermal)
gap_ind, m_ind, m_hh = 0.66, 0.03, 0.3         # rough germanium values
B_ind = B_parabolic(m_ind, gap_ind)
F_lo, F_hi = field.min(), field.max()
G_ind = (0.05 * G_clean[-1] * (field / F_lo)**2.5
         * np.exp(-B_ind * (1 / field - 1 / F_lo)))
m_indirect = fitted_mass(field, G_clean + G_ind)
m_heavy = 1 / (1 / m_c + 1 / m_hh)
heavy = np.exp(-(B_formula(m_heavy, gap) - B_true) / F_hi)
assert drop - gap < gap_ind                    # no energy for impact ionisation
J = sc.e * G_clean * (drop - gap) / (field * 1e6)
pct = lambda m, ref=m_r: 100 * (m / ref - 1)

print(f"gap {gap:.2f} eV, m_c {m_c:.3f}, m_v {m_v:.3f}, m_r {m_r:.4f} m0")
print(f"total drop {drop:.1f} V; scatter in ln G {scatter:.2f}")
print(f"model B {B_true:.4f} MV/cm; A {A_true:.4e} cm^-3 s^-1 (MV/cm)^-2")
print(f"passage at 0.6 MV/cm: propagated {P_exact:.4e}, formula {P_formula:.4e}")
print(f"first-order/exact probability, large-exponent limit (not these diodes): {first_order:.4f}; ln {np.log(first_order):.3f}")
print("W nm | F MV/cm | 1/F cm/MV | G cm^-3 s^-1 | ln(G/F^2)")
for row in zip(width, field, x, G_data, y):
    print("%.1f | %.4f | %.4f | %.4e | %.4f" % row)
print(f"mean 1/F {x.mean():.4f} cm/MV; mean ln(G/F^2) {y.mean():.4f}")
print(f"Sxx {Sxx:.4f} (cm/MV)^2; Sxy {Sxy:.4f} cm/MV")
print(f"fitted B {B_fit:.4f} +- {sig_B:.4f} MV/cm")
print(f"fitted intercept {a_fit:.3f} +- {sig_a:.3f}; model {np.log(A_true):.3f}")
print(f"fitted m_r {m_fit:.5f} m0 = {m_fit * sc.m_e:.4e} kg")
print(f"statistical error of m_r {200 * sig_B / B_fit:.2f} %")
print(f"fields read 5% high: m_r {m_plus:.5f} m0 ({pct(m_plus, m_fit):+.2f} %)")
print(f"fields read 5% low: m_r {m_minus:.5f} m0 ({pct(m_minus, m_fit):+.2f} %)")
lo, hi = m_fit / (1 + eps)**2, m_fit / (1 - eps)**2
print(f"true-mass interval {lo:.5f} to {hi:.5f} m0")
print(f"interval relative to fit {pct(lo, m_fit):+.2f} % to {pct(hi, m_fit):+.2f} %")
print(f"random 5% scale + scatter: formula {100 * rel_total:.2f} %")
print(f"same by Monte Carlo {100 * m_random.std() / m_r:.2f} %")
print(f"intercept mismatch for +5% scale {signature:.3f}")
print("Changes of inferred m_r from neglected effects or slips:")
print(f"no division by F^2: {pct(mass_from_B(B_noF2, gap)):+.1f} %")
print(f"field offset +{offset:.3f} MV/cm: {pct(m_offset):+.1f} %")
print(f"gap taken 10 meV high: {pct(fitted_mass(field, G_clean, gap + 0.01)):+.2f} %")
print(f"parabolic formula used: {pct(m_par, m_fit):+.1f} %, m_r {m_par:.5f} m0")
print(f"unequal masses: {pct(m_r * (B_uneq / B_true)**2):+.3f} %")
print(f"full-depletion formula (not valid for these contacts), {N_contact:.0e} cm^-3: {pct(m_dep):+.2f} %")
print(f"background doping, {N_back:.0e} cm^-3: {pct(m_back):+.2f} %")
print(f"finite energy window: {pct(m_window):+.2f} %")
print(f"thermal generation, lifetime {lifetime * 1e9:.0f} ns: {pct(m_thermal):+.2f} %")
print(f"assumed 5% indirect part at lowest F: {pct(m_indirect):+.2f} %")
print(f"indirect B {B_ind:.2f} MV/cm (gap {gap_ind} eV, mass {m_ind} m0)")
print(f"indirect/direct exponential at lowest F {np.exp((B_true - B_ind) / F_lo):.3f}")
print(f"heavy-hole/light-hole exponential at highest F, two-band formula {heavy:.3f}")
print(f"energy left after pair creation {drop - gap:.2f} eV; least gap {gap_ind} eV")
print(f"tunnel length {gap / (F_hi * VNM):.1f} to {gap / (F_lo * VNM):.1f} nm")
print(f"current density {J.min():.2e} to {J.max():.2e} A/cm^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
gap 0.80 eV, m_c 0.036, m_v 0.045, m_r 0.0200 m0
total drop 1.2 V; scatter in ln G 0.05
model B 5.7583 MV/cm; A 1.4033e+32 cm^-3 s^-1 (MV/cm)^-2
passage at 0.6 MV/cm: propagated 6.7698e-05, formula 6.7922e-05
first-order/exact probability, large-exponent limit (not these diodes): 1.0986; ln 0.094
W nm | F MV/cm | 1/F cm/MV | G cm^-3 s^-1 | ln(G/F^2)
20.0 | 0.6000 | 1.6667 | 3.4315e+27 | 64.4245
22.5 | 0.5333 | 1.8750 | 8.2918e+26 | 63.2397
25.0 | 0.4800 | 2.0833 | 1.9665e+26 | 62.0114
27.5 | 0.4364 | 2.2917 | 4.7481e+25 | 60.7809
30.0 | 0.4000 | 2.5000 | 1.2286e+25 | 59.6031
32.5 | 0.3692 | 2.7083 | 3.0706e+24 | 58.3766
35.0 | 0.3429 | 2.9167 | 8.4082e+23 | 57.2295
37.5 | 0.3200 | 3.1250 | 2.3527e+23 | 56.0939
40.0 | 0.3000 | 3.3333 | 5.6850e+22 | 54.8026
mean 1/F 2.5000 cm/MV; mean ln(G/F^2) 59.6180
Sxx 2.6042 (cm/MV)^2; Sxy -14.9776 cm/MV
fitted B 5.7514 +- 0.0310 MV/cm
fitted intercept 73.997 +- 0.079; model 74.022
fitted m_r 0.01995 m0 = 1.8175e-32 kg
statistical error of m_r 1.08 %
fields read 5% high: m_r 0.02200 m0 (+10.25 %)
fields read 5% low: m_r 0.01801 m0 (-9.75 %)
true-mass interval 0.01810 to 0.02211 m0
interval relative to fit -9.30 % to +10.80 %
random 5% scale + scatter: formula 10.06 %
same by Monte Carlo 10.23 %
intercept mismatch for +5% scale -0.146
Changes of inferred m_r from neglected effects or slips:
no division by F^2: +30.6 %
field offset +0.020 MV/cm: +23.1 %
gap taken 10 meV high: -3.66 %
parabolic formula used: -30.6 %, m_r 0.01385 m0
unequal masses: +0.000 %
full-depletion formula (not valid for these contacts), 5e+19 cm^-3: -6.08 %
background doping, 1e+16 cm^-3: -0.07 %
finite energy window: -1.06 %
thermal generation, lifetime 100 ns: -0.07 %
assumed 5% indirect part at lowest F: +2.52 %
indirect B 6.34 MV/cm (gap 0.66 eV, mass 0.03 m0)
indirect/direct exponential at lowest F 0.142
heavy-hole/light-hole exponential at highest F, two-band formula 0.077
energy left after pair creation 0.40 eV; least gap 0.66 eV
tunnel length 13.3 to 26.7 nm
current density 1.24e-02 to 3.67e+02 A/cm^2
ALL CHECKS PASSED
```
